**Direction of halide transport from the heat of volatilisation**

The program tests the relation dλ/dT = ⟨w²⟩Q/(⟨ν⟩RT²) for a gas saturated with a solid A at constant pressure. Here λ is the number of A atoms per halogen atom in the gas, Q is the heat absorbed per mole of A volatilised at fixed halogen content, and w = α − λν for a species with α atoms of A and ν of halogen. It asserts that Q, found by adding A to a re-equilibrated gas, reproduces the numerical slope of λ for silicon–iodine and for 40 random gas chemistries. It also asserts that Q equals the reaction enthalpy in two single-reaction gases, and that the diffusive flux law agrees with the Stefan–Maxwell equations for equal diffusivities. With rough silicon–iodine data, equal diffusivities, zero heat capacities of formation and ends at 1100 and 1300 K, silicon moves from hot to cold at 200 Torr and from cold to hot at 1 Torr. The direction at 200 Torr is not firm, since unequal diffusivities and small heat capacities of formation can together reverse it. The estimated reversal at 1200 K lies at 11 Torr, but it shifts to between 8 and 143 Torr when the SiI2 enthalpy changes by 10 kJ/mol. Unequal diffusivities move the pressure of zero flux at 1200 K to 27 Torr, so between 11 and 27 Torr the sign of Q does not then give the direction.

## Numerical verification

```python
# Result under test, for transport by diffusion with equal diffusivities:
# in a sealed tube with a halogen X, a solid A moves from hot
# to cold if its volatilisation absorbs heat, and from cold to hot if it gives
# heat off. The heat Q is taken per mole of A, at constant T, P and halogen content.
# alpha, nu : atoms of A and of X in each gas species;  x : mole fractions
# lam = <alpha>/<nu> : A atoms per X atom in the gas;   w = alpha - lam*nu
# Claims: d(lam)/dT = <w^2> Q/(<nu> R T^2) for saturated gas at constant P,
#         flux of A = -c D <nu> d(lam)/dz   (z runs from cold to hot).
# Species enthalpies and entropies refer to solid A and X atoms, at 1 bar.
from collections import namedtuple
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

R = const.R
BAR = 1.0e5
TORR = const.torr / BAR          # one Torr in bar
Gas = namedtuple("Gas", "alpha nu H S cp Tref")


def make_gas(alpha, nu, H, S, cp=None, Tref=298.15):
    cp = np.zeros(len(nu)) if cp is None else cp
    return Gas(*[np.array(v, float) for v in (alpha, nu, H, S, cp)], Tref)


def enthalpy(gas, T):
    return gas.H + gas.cp * (T - gas.Tref)


def log_constants(gas, T):
    entropy = gas.S + gas.cp * np.log(T / gas.Tref)
    return -enthalpy(gas, T) / (R * T) + entropy / R


def log_sum(v):
    top = v.max()
    return top + np.log(np.exp(v - top).sum())


def composition(gas, T, P, log_activity=0.0):
    """Mole fractions at P (bar); log_activity = 0 means saturated with solid."""
    base = log_constants(gas, T) + gas.alpha * log_activity
    s = brentq(lambda u: log_sum(base + gas.nu * u) - np.log(P),
               -400, 400, xtol=1e-13, rtol=1e-14)
    x = np.exp(base + gas.nu * s - np.log(P))
    return x / x.sum()


def ratio(gas, x):
    return (x @ gas.alpha) / (x @ gas.nu)


def gas_at_ratio(gas, T, P, lam):
    """Equilibrium gas, not in contact with solid, with a given A/X ratio."""
    m = brentq(lambda u: ratio(gas, composition(gas, T, P, u)) - lam,
               -60, 60, xtol=1e-13, rtol=1e-14)
    return composition(gas, T, P, m)


def heat_calorimetric(gas, T, P):
    """Add A to saturated gas holding one mole of X, and measure the heat."""
    lam = ratio(gas, composition(gas, T, P))
    step = 1e-5 * lam
    heat = []
    for value in (lam + step, lam - step):
        x = gas_at_ratio(gas, T, P, value)
        heat.append((x @ enthalpy(gas, T)) / (x @ gas.nu))
    return (heat[0] - heat[1]) / (2 * step)


def heat_formula(gas, T, P):
    x, H = composition(gas, T, P), enthalpy(gas, T)
    w = gas.alpha - ratio(gas, x) * gas.nu
    top = x @ (w * H) - (x @ (w * gas.nu)) * (x @ H) / (x @ gas.nu)
    return top / (x @ w**2)


def slope_numeric(gas, T, P, step=0.1):
    return (ratio(gas, composition(gas, T + step, P))
            - ratio(gas, composition(gas, T - step, P))) / (2 * step)


def slope_from_heat(gas, T, P, Q):
    x = composition(gas, T, P)
    w = gas.alpha - ratio(gas, x) * gas.nu
    return (x @ w**2) * Q / ((x @ gas.nu) * R * T**2)


def flux_stefan_maxwell(gas, x, driving, cD):
    """Solve the Stefan-Maxwell equations with zero net halogen flux."""
    n = len(x)
    M = np.zeros((n, n))
    for i in range(n - 1):
        for j in range(n):
            if i != j:
                M[i, j] += x[i] / cD[i, j]
                M[i, i] -= x[j] / cD[i, j]
    M[-1] = gas.nu
    rhs = np.append(driving[:-1], 0.0)
    return gas.alpha @ np.linalg.solve(M, rhs)


# Rough inputs for silicon with iodine; species order SiI4, SiI2, I, I2
alpha, nu = [1, 1, 0, 0], [4, 2, 1, 2]
H_in = np.array([-540e3, -120e3, 0.0, -150e3])
S_in = np.array([-325.0, -60.0, 0.0, -100.0])
si = make_gas(alpha, nu, H_in, S_in)
T_cold, T_mid, T_hot = 1100.0, 1200.0, 1300.0
P_high, P_low = 200.0, 1.0       # Torr
length, radius = 0.10, 0.005     # m
D_ref = 0.4e-4                   # m2/s at 1200 K and 1 bar, rough
viscosity = 4e-5                 # Pa s, rough
molar_volume = 12.1e-6           # m3/mol of solid silicon, rough
mass_Si, mass_I = 28.1e-3, 126.9e-3
mass = si.alpha * mass_Si + si.nu * mass_I

# Slope law and sign rule: silicon-iodine, then random chemistries
for P in (P_low, P_high):
    for T in (T_cold, T_mid, T_hot):
        Q = heat_calorimetric(si, T, P * TORR)
        assert np.isclose(Q, heat_formula(si, T, P * TORR), rtol=1e-4)
        assert np.isclose(slope_numeric(si, T, P * TORR),
                          slope_from_heat(si, T, P * TORR, Q), rtol=1e-3)
rng = np.random.default_rng(7)
signs = []
for _ in range(40):
    a = np.append([0, 1], rng.integers(0, 3, 2))
    n = np.append([1], rng.integers(1, 5, 3))
    H = rng.uniform(-500e3, 300e3, 4)
    S = R * rng.uniform(-2, 2, 4) + H / 1000.0
    g = make_gas(a, n, H, S, rng.uniform(-20, 20, 4), 1000.0)
    Q, slope = heat_calorimetric(g, 1000.0, 1.0), slope_numeric(g, 1000.0, 1.0)
    assert np.isclose(slope, slope_from_heat(g, 1000.0, 1.0, Q),
                      rtol=2e-3, atol=1e-8)
    if abs(slope) > 1e-6:
        assert np.sign(slope) == np.sign(Q)
        signs.append(np.sign(Q))
assert min(signs) < 0 < max(signs)

# One reaction only: heat equals reaction enthalpy, entropy leaves the sign alone
pair_heat = {}
for name, pick, P in (("endo", [0, 1], P_high), ("exo", [1, 2], P_low)):
    expected = (2 * H_in[1] - H_in[0]) if name == "endo" else H_in[1]
    for shift in (-30.0, 0.0, 30.0):
        S = S_in.copy()
        S[1] += shift
        g = make_gas(si.alpha[pick], si.nu[pick], H_in[pick], S[pick])
        Q = heat_calorimetric(g, T_mid, P * TORR)
        assert np.isclose(Q, expected, rtol=1e-4)
        change = (ratio(g, composition(g, T_hot, P * TORR))
                  - ratio(g, composition(g, T_cold, P * TORR)))
        assert np.sign(change) == np.sign(expected)
    pair_heat[name] = Q


# Steady transport along the tube: equal diffusivities, no deposition between the ends
def cD_of(T):
    return BAR / (R * T) * D_ref * (T / T_mid)**1.75


def transport(gas, P):
    z = np.linspace(0, length, 31)
    T = T_cold + (T_hot - T_cold) * z / length
    ends = [ratio(gas, composition(gas, t, P)) for t in (T_cold, T_hot)]
    lam = np.linspace(ends[0], ends[1], len(z))
    for _ in range(50):
        nu_mean = np.array([gas_at_ratio(gas, t, P, q) @ gas.nu
                            for t, q in zip(T, lam)])
        resistance = cumulative_trapezoid(1 / (cD_of(T) * nu_mean), z, initial=0)
        J = (ends[0] - ends[1]) / resistance[-1]
        new = ends[0] - J * resistance
        error = np.abs(new - lam).max()
        lam = new
        if error < 1e-9:
            break
    assert error < 1e-9
    return J, CubicSpline(z, lam)


flux = {}
for P in (P_high, P_low):
    J, profile = transport(si, P * TORR)
    flux[P] = J
    for z in (0.2 * length, 0.5 * length, 0.8 * length):
        h = 1e-3 * length
        xs = [gas_at_ratio(si, T_cold + (T_hot - T_cold) * q / length,
                           P * TORR, float(profile(q))) for q in (z - h, z, z + h)]
        T = T_cold + (T_hot - T_cold) * z / length
        J_sm = flux_stefan_maxwell(si, xs[1], (xs[2] - xs[0]) / (2 * h),
                                   np.full((4, 4), cD_of(T)))
        assert np.isclose(J, J_sm, rtol=5e-3)   # finite grid of the profile
assert flux[P_high] < 0 < flux[P_low]
for T in np.linspace(T_cold, T_hot, 21):
    assert heat_formula(si, T, P_high * TORR) > 0 > heat_formula(si, T, P_low * TORR)

# Neglected effects: unequal diffusivities and thermal diffusion
diameter = np.array([0.70, 0.55, 0.40, 0.50])   # nm, rough
D_unequal = (np.sqrt(1 / mass[:, None] + 1 / mass[None, :])
             / (diameter[:, None] + diameter[None, :])**2)
D_equal = np.ones((4, 4))
soret_factor = 0.3               # rough


def local_flux(T, P, D, soret=0.0):
    """Silicon flux for a unit temperature gradient, arbitrary scale."""
    x = composition(si, T, P)
    grad = (composition(si, T + 0.1, P) - composition(si, T - 0.1, P)) / 0.2
    theta = soret * (mass / (x @ mass) - 1)
    return flux_stefan_maxwell(si, x, grad + x * theta / T, D)


for P, sign in ((P_high, -1), (P_low, 1)):
    for T in (T_cold, T_mid, T_hot):
        assert np.sign(local_flux(T, P * TORR, D_unequal, soret_factor)) == sign


def reversal(function):
    return np.exp(brentq(lambda u: function(np.exp(u) * TORR),
                         np.log(0.1), np.log(2000.0)))


def reversal_of(gas):
    return reversal(lambda P: heat_formula(gas, T_mid, P))


P_rev = reversal_of(si)
assert np.isclose(P_rev, reversal(lambda P: local_flux(T_mid, P, D_equal)), rtol=1e-3)
P_rev_D = reversal(lambda P: local_flux(T_mid, P, D_unequal))
P_rev_soret = reversal(lambda P: local_flux(T_mid, P, D_equal, soret_factor))
P_rev_cp = reversal_of(make_gas(alpha, nu, H_in, S_in, [0, -10, 0, -5]))
tri = make_gas(alpha + [1], nu + [3], np.append(H_in, -285e3), np.append(S_in, -180.0))
P_rev_tri = reversal_of(tri)
shift = np.array([0, 10e3, 0, 0])
P_rev_less = reversal_of(make_gas(alpha, nu, H_in + shift, S_in))
P_rev_more = reversal_of(make_gas(alpha, nu, H_in - shift, S_in))

# Slow buoyant flow in a horizontal tube: speed g*rho'*(R^2-r^2)*y/(8*viscosity)
X, Y, A = sp.symbols("X Y A", positive=True)
shape = (A**2 - X**2 - Y**2) * Y
assert sp.simplify(sp.diff(shape, X, 2) + sp.diff(shape, Y, 2) + 8 * Y) == 0
rho = [P_high * const.torr * (composition(si, T, P_high * TORR) @ mass) / (R * T)
       for T in (T_cold, T_hot)]
r = np.linspace(0, radius, 2001)
speed = (const.g * abs(rho[0] - rho[1]) / length / (8 * viscosity)
         * np.max(r * (radius**2 - r**2)))
peclet = speed * radius / (D_ref / (P_high * TORR))
free_path = const.k * T_mid / (np.sqrt(2) * np.pi * (0.5e-9)**2 * P_low * const.torr)
nu_ends = [composition(si, T, P_low * TORR) @ si.nu for T in (T_cold, T_hot)]
drift = D_ref / (P_low * TORR) * abs(np.log(nu_ends[1] / nu_ends[0])) / length
drop = 8 * viscosity * drift * length / radius**2 / (P_low * const.torr)
p_atom = np.exp(-450e3 / (R * T_hot) + 150 / R) / TORR

print("Rough inputs, from Si(s) and I(g) at 1 bar:")
for i, name in enumerate(("SiI4", "SiI2", "I", "I2")):
    print(f"{name}: H = {H_in[i]/1e3:.0f} kJ/mol, S = {S_in[i]:.0f} J/(mol K)")
print(f"Cold, middle, hot: {T_cold:.0f}, {T_mid:.0f}, {T_hot:.0f} K")
print(f"Tube length {length*100:.0f} cm, inner radius {radius*1e3:.0f} mm")
print(f"D at 1200 K and 1 bar: {D_ref*1e4:.1f} cm2/s, varying as T^1.75/P")
print(f"Molar volume of Si: {molar_volume*1e6:.1f} cm3/mol")
print(f"Q, gas of SiI4 and SiI2 only: {pair_heat['endo']/1e3:.1f} kJ/mol")
print(f"Q, gas of SiI2 and I only: {pair_heat['exo']/1e3:.1f} kJ/mol")
for P in (P_high, P_low):
    print(f"--- full gas at {P:.0f} Torr")
    for T in (T_cold, T_mid, T_hot):
        x = composition(si, T, P * TORR)
        print(f"{T:.0f} K: x(SiI4,SiI2,I,I2) = " + ", ".join(f"{v:.4f}" for v in x))
        print(f"  lambda = {ratio(si, x):.4f}, <nu> = {x @ si.nu:.3f}, "
              f"Q = {heat_formula(si, T, P*TORR)/1e3:.1f} kJ/mol")
    x = composition(si, T_mid, P * TORR)
    charge = (x @ si.nu) * P * const.torr / (R * T_mid) * mass_I
    print(f"Iodine per tube volume, gas at 1200 K: {charge:.4f} mg/cm3")
    print(f"Si flux, positive toward hot: {flux[P]*1e6:.2f} umol/(m2 s)")
    print(f"Growth rate, equal end areas: {abs(flux[P])*molar_volume*3.6e9:.2f} um/h")
    change = local_flux(T_mid, P*TORR, D_equal, soret_factor) / local_flux(
        T_mid, P*TORR, D_equal) - 1
    print(f"Flux change by thermal diffusion, 1200 K: {100*change:.2f} %")
print("--- pressure where Q or the flux vanishes at 1200 K")
print(f"Base model: {P_rev:.2f} Torr")
print(f"Unequal diffusivities: {P_rev_D:.2f} Torr")
print(f"Thermal diffusion (factor {soret_factor}): {P_rev_soret:.2f} Torr")
print(f"Rough heat capacities: {P_rev_cp:.2f} Torr")
print(f"SiI3 included (rough data): {P_rev_tri:.2f} Torr")
print(f"SiI2 enthalpy +10 kJ/mol: {P_rev_less:.2f} Torr")
print(f"SiI2 enthalpy -10 kJ/mol: {P_rev_more:.2f} Torr")
print("--- other neglected effects")
print(f"Viscosity used: {viscosity:.1e} Pa s")
print(f"Buoyant speed at 200 Torr: {speed*100:.3f} cm/s, Peclet {peclet:.3f}")
print(f"Mean free path / radius at 1 Torr: {free_path/radius:.4f}")
print(f"Viscous pressure drop / pressure at 1 Torr: {drop:.2e}")
print(f"Si atom vapour at 1300 K (rough): {p_atom:.1e} Torr")
print("verified")
```

Printed output:

```
Rough inputs, from Si(s) and I(g) at 1 bar:
SiI4: H = -540 kJ/mol, S = -325 J/(mol K)
SiI2: H = -120 kJ/mol, S = -60 J/(mol K)
I: H = 0 kJ/mol, S = 0 J/(mol K)
I2: H = -150 kJ/mol, S = -100 J/(mol K)
Cold, middle, hot: 1100, 1200, 1300 K
Tube length 10 cm, inner radius 5 mm
D at 1200 K and 1 bar: 0.4 cm2/s, varying as T^1.75/P
Molar volume of Si: 12.1 cm3/mol
Q, gas of SiI4 and SiI2 only: 300.0 kJ/mol
Q, gas of SiI2 and I only: -120.0 kJ/mol
--- full gas at 200 Torr
1100 K: x(SiI4,SiI2,I,I2) = 0.9429, 0.0320, 0.0181, 0.0069
  lambda = 0.2521, <nu> = 3.868, Q = 126.3 kJ/mol
1200 K: x(SiI4,SiI2,I,I2) = 0.8053, 0.1161, 0.0595, 0.0191
  lambda = 0.2595, <nu> = 3.551, Q = 146.8 kJ/mol
1300 K: x(SiI4,SiI2,I,I2) = 0.5155, 0.2952, 0.1508, 0.0386
  lambda = 0.2815, <nu> = 2.880, Q = 147.9 kJ/mol
Iodine per tube volume, gas at 1200 K: 1.2043 mg/cm3
Si flux, positive toward hot: -406.12 umol/(m2 s)
Growth rate, equal end areas: 17.69 um/h
Flux change by thermal diffusion, 1200 K: -0.58 %
--- full gas at 1 Torr
1100 K: x(SiI4,SiI2,I,I2) = 0.1582, 0.1855, 0.6161, 0.0401
  lambda = 0.2022, <nu> = 1.700, Q = -143.1 kJ/mol
1200 K: x(SiI4,SiI2,I,I2) = 0.0043, 0.1200, 0.8560, 0.0198
  lambda = 0.1078, <nu> = 1.153, Q = -119.8 kJ/mol
1300 K: x(SiI4,SiI2,I,I2) = 0.0001, 0.0568, 0.9356, 0.0074
  lambda = 0.0535, <nu> = 1.065, Q = -117.1 kJ/mol
Iodine per tube volume, gas at 1200 K: 0.0020 mg/cm3
Si flux, positive toward hot: 729.93 umol/(m2 s)
Growth rate, equal end areas: 31.80 um/h
Flux change by thermal diffusion, 1200 K: -2.92 %
--- pressure where Q or the flux vanishes at 1200 K
Base model: 11.22 Torr
Unequal diffusivities: 27.14 Torr
Thermal diffusion (factor 0.3): 11.07 Torr
Rough heat capacities: 57.61 Torr
SiI3 included (rough data): 11.23 Torr
SiI2 enthalpy +10 kJ/mol: 142.76 Torr
SiI2 enthalpy -10 kJ/mol: 8.10 Torr
--- other neglected effects
Viscosity used: 4.0e-05 Pa s
Buoyant speed at 200 Torr: 0.815 cm/s, Peclet 0.272
Mean free path / radius at 1 Torr: 0.0224
Viscous pressure drop / pressure at 1 Torr: 1.35e-03
Si atom vapour at 1300 K (rough): 4.3e-08 Torr
verified
```
